# Size, Position and Ellipticity of a Contact from Its Edge Harmonics: a program that tests the result

```python
# Result under test: for a nearly circular contact edge
#   r(theta) = R0 + a0 + sum_n [a_n cos(n theta) + b_n sin(n theta)],
# first-order changes are: equivalent diameter 2*a0, centroid C1,
# complex ellipticity E = (major-minor diameter)*exp(2i*tilt) = 4*C2,
# where C_n = a_n + i*b_n. All lengths are in nm.
# The measured side uses Cartesian polygon moments of the boundary.
import numpy as np
from scipy.optimize import least_squares

R0 = 12.0
A0 = 0.30
C = {1: 0.40 - 0.30j, 2: 0.30 + 0.40j, 3: 0.20 + 0.0j, 4: 0.15j}


def angles(count):
    return 2 * np.pi * np.arange(count) / count


def measure(z):
    """Equivalent diameter, centroid and complex ellipticity of polygons."""
    x, y = z.real, z.imag
    u, v = np.roll(x, -1, axis=-1), np.roll(y, -1, axis=-1)
    w = x * v - u * y
    area = w.sum(-1) / 2
    xc = ((x + u) * w).sum(-1) / (6 * area)
    yc = ((y + v) * w).sum(-1) / (6 * area)
    mxx = ((x*x + x*u + u*u) * w).sum(-1) / (12 * area) - xc**2
    myy = ((y*y + y*v + v*v) * w).sum(-1) / (12 * area) - yc**2
    mxy = ((x*v + 2*x*y + 2*u*v + u*y) * w).sum(-1) / (24 * area) - xc*yc
    q = mxx - myy + 2j * mxy
    trace = mxx + myy
    major = 4 * np.sqrt((trace + abs(q)) / 2)
    minor = 4 * np.sqrt((trace - abs(q)) / 2)
    return 2*np.sqrt(area/np.pi), xc + 1j*yc, 16*q/(major + minor)


def contour(scale, count=32768):
    t = angles(count)
    r = R0 + scale * A0 + sum(
        (scale * c * np.exp(-1j * n * t)).real for n, c in C.items())
    return r * np.exp(1j * t)


def caliper_difference(z):
    directions = np.pi * np.arange(360) / 360
    projection = (np.exp(-1j * directions)[:, None] * z).real
    width = projection.max(axis=1) - projection.min(axis=1)
    return width.max() - width.min()


def fit_ellipse(z, scale):
    """Least-squares radial fit: centre x, y, mean semiaxis, ellipticity p, q."""
    def residual(k):
        d = z - (k[0] + 1j * k[1])
        half = np.hypot(k[3], k[4])
        tilt = 0.5 * np.arctan2(k[4], k[3])
        a, b = k[2] + half, k[2] - half
        t = np.angle(d) - tilt
        return abs(d) - a*b/np.sqrt((b*np.cos(t))**2 + (a*np.sin(t))**2)
    k = least_squares(residual, [0, 0, R0, 0.2 * scale, 0.1 * scale],
                      xtol=1e-12, ftol=1e-12, gtol=1e-12).x
    return k[2], k[0] + 1j * k[1], k[3] + 1j * k[4]


# The moment routine must recover a displaced, tilted ellipse.
t = angles(32768)
known = (14*np.cos(t) + 11j*np.sin(t))*np.exp(0.4j) + 1 - 2j
d, z, e = measure(known)
assert abs(d - 2*np.sqrt(14*11)) < 1e-5
assert abs(z - (1 - 2j)) < 1e-6
assert abs(e - 6*np.exp(0.8j)) < 1e-5

# Linear response to every cosine and sine harmonic through order six.
step, worst = 0.01, 0.0
for n in range(7):
    for phase in ([1] if n == 0 else [1, 1j]):
        wave = (phase * np.exp(-1j * n * t)).real
        plus = measure((R0 + step*wave)*np.exp(1j*t))
        minus = measure((R0 - step*wave)*np.exp(1j*t))
        slope = [(p - m)/(2*step) for p, m in zip(plus, minus)]
        rule = [2*(n == 0), phase*(n == 1), 4*phase*(n == 2)]
        worst = max(worst, max(abs(s - q) for s, q in zip(slope, rule)))
assert worst < 1e-4

# Second-order terms, and the order of what remains after each truncation.


def second_order(scale):
    R = R0 + scale * A0
    c = {n: scale * C.get(n, 0) for n in range(1, 7)}
    d2 = 2*np.sqrt(R**2 + sum(abs(v)**2 for v in c.values())/2)
    z2 = c[1] + sum(c[n+1]*np.conj(c[n]) for n in range(1, 5))/R
    q2 = (R*c[2] - c[1]**2/4
          + 1.5*sum(c[n+2]*np.conj(c[n]) for n in range(1, 5)))
    return d2, z2, 4*q2/R


first_error, second_error = [], []
for scale in (0.4, 0.2):
    d, z, e = measure(contour(scale))
    d2, z2, e2 = second_order(scale)
    assert abs(d - d2) < 1e-6
    first_error.append([abs(z - scale*C[1]), abs(e - 4*scale*C[2])])
    second_error.append([abs(z - z2), abs(e - e2)])
ratio1 = np.array(first_error[0])/np.array(first_error[1])
ratio2 = np.array(second_error[0])/np.array(second_error[1])
assert np.all(abs(ratio1 - 4) < 0.4), ratio1
assert np.all(abs(ratio2 - 8) < 0.8), ratio2

# A fitted ellipse must have the same linear response.
small = 0.02
mean_axis, centre, half_difference = fit_ellipse(contour(small, 400), small)
assert abs(mean_axis - R0 - small*A0) < 2e-4
assert abs(centre - small*C[1]) < 2e-4
assert abs(half_difference - small*C[2]) < 2e-4

# Full-size example.
D, Z, E = measure(contour(1.0))
D2, Z2, E2 = second_order(1.0)
fit_axis, fit_centre, fit_half = fit_ellipse(contour(1.0, 400), 1.0)
caliper = caliper_difference(contour(1.0, 4096))

# Fourth harmonic alone: caliper difference without moment ellipticity.
tc = angles(4096)
four = (R0 + (C[4]*np.exp(-4j*tc)).real)*np.exp(1j*tc)
caliper4, moment4 = caliper_difference(four), abs(measure(four)[2])
assert abs(caliper4 - 4*abs(C[4])) < 1e-3 and moment4 < 1e-6

# A displaced circle has a second harmonic about the old origin only.
shift = 2.0
r_shift = shift*np.cos(t) + np.sqrt(R0**2 - (shift*np.sin(t))**2)
a2_shift = 2*np.mean(r_shift*np.cos(2*t))
assert abs(a2_shift/(shift**2/(4*R0)) - 1) < 0.02
E_shift = abs(measure(r_shift*np.exp(1j*t))[2])
assert E_shift < 1e-6

# Random edges are drawn from their covariance, without using harmonics.
sigma, xi, count, samples = 0.6, 6.0, 512, 6000
kappa = R0/xi
p = np.array([kappa*(1 - (-1)**n*np.exp(-np.pi*kappa))
              / (np.pi*(kappa**2 + n**2)) for n in range(3)])
tr = angles(count)
gap = abs(tr[:, None] - tr[None, :])
gap = np.minimum(gap, 2*np.pi - gap)
cov = sigma**2*np.exp(-kappa*gap)
assert np.allclose(np.fft.rfft(cov[0]).real[:3]/(count*sigma**2), p, rtol=2e-3)
rng = np.random.default_rng(7)
edge = R0 + rng.standard_normal((samples, count)) @ np.linalg.cholesky(cov).T
dm, zm, em = measure(edge*np.exp(1j*tr))
std_D, std_x = 2*sigma*np.sqrt(p[0]), sigma*np.sqrt(2*p[1])
std_a2, mean_E = sigma*np.sqrt(2*p[2]), 4*sigma*np.sqrt(np.pi*p[2])
mc = [dm.std(), zm.real.std(), zm.imag.std(), abs(em).mean()]
# Four percent covers sampling error and small nonlinear terms.
assert np.allclose(mc, [std_D, std_x, std_x, mean_E], rtol=0.04), mc
correlation = np.corrcoef([dm, zm.real, zm.imag, em.real, em.imag])
largest_corr = abs(correlation - np.eye(5)).max()
assert largest_corr < 0.07
bias = sigma**2*(1 - p[0])/R0
mc_bias = np.mean(dm - 2*edge.mean(axis=1))
# Ten percent includes the chord error of a rough 512-sided polygon.
assert abs(mc_bias/bias - 1) < 0.10, (mc_bias, bias)

# False ellipticity of a perfect circle caused by edge-detection noise.
noise, points = 0.4, 64
noisy = R0 + noise*rng.standard_normal((8000, points))
mc_noise_E = abs(measure(noisy*np.exp(1j*angles(points)))[2]).mean()
noise_E = 4*noise*np.sqrt(np.pi/points)
assert abs(mc_noise_E/noise_E - 1) < 0.04
total_E = 4*np.sqrt(np.pi/2)*np.sqrt(std_a2**2 + 2*noise**2/points)

# Scan-axis stretch, through the second harmonic of the stretched circle.
stretch = 0.01
a, b = R0*(1 + stretch), R0
r_stretch = a*b/np.sqrt((b*np.cos(t))**2 + (a*np.sin(t))**2)
stretch_E = 4*2*np.mean(r_stretch*np.cos(2*t))
assert abs(stretch_E/(2*(a - b)) - 1) < 0.02
depth, wall_tilt = 30.0, 2.0
wall_D = 2*depth*np.tan(np.radians(wall_tilt))


def show(label, value, unit="nm", digits=4):
    print(f"{label}: {value:.{digits}f} {unit}".rstrip())


show("Nominal radius R0", R0)
show("Zeroth harmonic a0", A0)
for n, c in C.items():
    print(f"Harmonic {n}: a={c.real:.3f}, b={c.imag:.3f} nm")
print(f"Largest linear-response error, n=0..6: {worst:.1e} (nm/nm)")
show("Diameter, first order", 2*(R0 + A0))
show("Diameter, contour", D)
show("Diameter, second-order formula", D2)
print(f"Centre, first order: {C[1].real:.4f}, {C[1].imag:.4f} nm")
print(f"Centre, contour: {Z.real:.4f}, {Z.imag:.4f} nm")
print(f"Centre, through second order: {Z2.real:.4f}, {Z2.imag:.4f} nm")
show("Major-minor diameter, first order", 4*abs(C[2]))
show("Major-minor diameter, contour", abs(E))
show("Major-minor diameter, through second order", abs(E2))
show("Major-axis tilt, first order", np.degrees(np.angle(C[2]))/2, "deg", 2)
show("Major-axis tilt, contour", np.degrees(np.angle(E))/2, "deg", 2)
print("Error ratio on halving, first order (centre, ellipticity):",
      f"{ratio1[0]:.2f}, {ratio1[1]:.2f}")
print("Error ratio on halving, second order (centre, ellipticity):",
      f"{ratio2[0]:.2f}, {ratio2[1]:.2f}")
show("Fitted ellipse, mean of major and minor diameters", 2*fit_axis)
print(f"Fitted ellipse centre: {fit_centre.real:.4f}, {fit_centre.imag:.4f} nm")
show("Fitted ellipse, major-minor diameter", 4*abs(fit_half))
show("Caliper maximum-minimum, same contour", caliper)
show("Caliper maximum-minimum, harmonic 4 alone", caliper4)
print(f"Moment ellipticity, harmonic 4 alone: {moment4:.1e} nm")
show("Circle displacement", shift)
show("False 4*a2 about old origin", 4*a2_shift)
print(f"Moment ellipticity of displaced circle: {E_shift:.1e} nm")
print(f"Random edge: rms={sigma:.2f} nm, correlation length={xi:.2f} nm")
print(f"Spectral weights p0, p1, p2: {p[0]:.4f}, {p[1]:.4f}, {p[2]:.4f}")
print(f"Random contours: {samples}, vertices each: {count}")
print(f"Diameter std, formula and sampled: {std_D:.3f}, {mc[0]:.3f} nm")
print(f"Centre x std, formula and sampled: {std_x:.3f}, {mc[1]:.3f} nm")
show("Centre y std, sampled", mc[2], digits=3)
show("Harmonic a2 std, formula", std_a2, digits=3)
print(f"Mean ellipticity, formula and sampled: {mean_E:.3f}, {mc[3]:.3f} nm")
show("Largest sampled cross-correlation", largest_corr, "", 3)
print(f"Mean diameter bias, formula and sampled: {bias:.4f}, {mc_bias:.4f} nm")
print(f"Edge-detection noise: {noise:.2f} nm at {points} points")
print("False mean ellipticity from noise, formula and sampled:",
      f"{noise_E:.3f}, {mc_noise_E:.3f} nm")
show("Mean ellipticity with roughness and noise, formula", total_E, digits=3)
show("Scan-axis magnification error", 100*stretch, "%", 1)
show("False ellipticity from magnification error", stretch_E, digits=3)
print(f"Resist depth and wall tilt: {depth:.1f} nm, {wall_tilt:.1f} deg")
show("Top-bottom diameter difference from wall tilt", wall_D, digits=3)
print("every check passed")
```

Output:

```
Nominal radius R0: 12.0000 nm
Zeroth harmonic a0: 0.3000 nm
Harmonic 1: a=0.400, b=-0.300 nm
Harmonic 2: a=0.300, b=0.400 nm
Harmonic 3: a=0.200, b=0.000 nm
Harmonic 4: a=0.000, b=0.150 nm
Largest linear-response error, n=0..6: 1.5e-06 (nm/nm)
Diameter, first order: 24.6000 nm
Diameter, contour: 24.6229 nm
Diameter, second-order formula: 24.6229 nm
Centre, first order: 0.4000, -0.3000 nm
Centre, contour: 0.4048, -0.2834 nm
Centre, through second order: 0.4049, -0.2837 nm
Major-minor diameter, first order: 2.0000 nm
Major-minor diameter, contour: 2.0878 nm
Major-minor diameter, through second order: 2.0942 nm
Major-axis tilt, first order: 26.57 deg
Major-axis tilt, contour: 26.47 deg
Error ratio on halving, first order (centre, ellipticity): 3.99, 3.93
Error ratio on halving, second order (centre, ellipticity): 7.80, 8.00
Fitted ellipse, mean of major and minor diameters: 24.6433 nm
Fitted ellipse centre: 0.4052, -0.2853 nm
Fitted ellipse, major-minor diameter: 2.0773 nm
Caliper maximum-minimum, same contour: 2.1314 nm
Caliper maximum-minimum, harmonic 4 alone: 0.6000 nm
Moment ellipticity, harmonic 4 alone: 6.3e-15 nm
Circle displacement: 2.0000 nm
False 4*a2 about old origin: 0.3357 nm
Moment ellipticity of displaced circle: 2.1e-09 nm
Random edge: rms=0.60 nm, correlation length=6.00 nm
Spectral weights p0, p1, p2: 0.1589, 0.1276, 0.0794
Random contours: 6000, vertices each: 512
Diameter std, formula and sampled: 0.478, 0.479 nm
Centre x std, formula and sampled: 0.303, 0.303 nm
Centre y std, sampled: 0.302 nm
Harmonic a2 std, formula: 0.239 nm
Mean ellipticity, formula and sampled: 1.199, 1.194 nm
Largest sampled cross-correlation: 0.026
Mean diameter bias, formula and sampled: 0.0252, 0.0242 nm
Edge-detection noise: 0.40 nm at 64 points
False mean ellipticity from noise, formula and sampled: 0.354, 0.356 nm
Mean ellipticity with roughness and noise, formula: 1.250 nm
Scan-axis magnification error: 1.0 %
False ellipticity from magnification error: 0.240 nm
Resist depth and wall tilt: 30.0 nm, 2.0 deg
Top-bottom diameter difference from wall tilt: 2.095 nm
every check passed
```
